# Hot-Electron Temperature and the Square-Root Drift Law for Acoustic Phonons: test program

```python
"""
Hot electrons scattered by acoustic phonons.  Result under test:
    Te/T = (1/2) (1 + sqrt(1 + (3 pi/8) (mu0 F/cs)^2)),  v = mu0 F sqrt(T/Te),
and v proportional to sqrt(F) when mu0 F >> cs.
T: lattice temperature, Te: electron temperature, F: field, cs: sound speed,
mu0: low-field mobility, v: drift velocity, Xi: deformation potential,
rho: mass density, m: effective mass, l: mean free path.
Internal units are SI; printed units are those of device engineering.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gamma

hbar, e, kB, pi = const.hbar, const.e, const.k, np.pi
m_ratio = 0.2
m = m_ratio * const.m_e
rho = 5000.0
cs = 5.0e3
Xi = 9.0 * e
T = 20.0
kT = kB * T
F_example = 400.0


def nodes(a, b, n):
    """Gauss-Legendre nodes and weights on [a, b]."""
    t, w = np.polynomial.legendre.leggauss(n)
    return a + (b - a) * (t + 1) / 2, w * (b - a) / 2


# ---------- derived closed formulas ----------
def path_formula(c, kT=kT):
    return pi * hbar**4 * rho * c**2 / (m**2 * Xi**2 * kT)


def mu0_formula(c, kT=kT):
    return 4 * e * path_formula(c, kT) / (3 * np.sqrt(2 * pi * m * kT))


def x_formula(y):
    """Te/T as a function of y = mu0 F/cs."""
    return 0.5 * (1 + np.sqrt(1 + 3 * pi / 8 * y**2))


def loss_formula(x, c, kT=kT):
    v3 = 4 / np.sqrt(pi) * (2 * x * kT / m)**1.5
    return (1 - 1 / x) * m**2 * c**2 * v3 / (path_formula(c, kT) * kT)


# ---------- golden-rule integrals, Bose phonons, inelastic kinematics ----------
def momentum_rate(k, c):
    """Relative rate of momentum loss of an electron of wave number k."""
    k = np.asarray(k)[:, None]
    t, w = nodes(0, 1, 80)
    a = m * c / (hbar * k)
    lo, hi = 2 * k * np.maximum(a - 1, 0), 2 * k * (a + 1)
    q = lo + (hi - lo) * t
    N = 1 / np.expm1(hbar * c * q / kT)
    absorb = np.sum(w * (hi - lo) * q**3 * N * (q / (2 * k) - a), axis=1)
    top = 2 * k * np.maximum(1 - a, 0)
    q = np.maximum(top * t, 1e-9 * k)
    N = 1 / np.expm1(hbar * c * q / kT)
    emit = np.sum(w * top * q**3 * (N + 1) * (q / (2 * k) + a), axis=1)
    k = k[:, 0]
    return Xi**2 * m / (4 * pi * hbar**2 * rho * c * k**2) * (absorb + emit)


def mobility_numeric(x, c):
    w, wt = nodes(0, 6, 80)
    kTe = x * kT
    speed = np.sqrt(2 * kTe / m) * w
    weight = wt * 4 / np.sqrt(pi) * w**2 * np.exp(-w**2)
    tau = 1 / momentum_rate(m * speed / hbar, c)
    return e / (3 * kTe) * np.sum(weight * speed**2 * tau)


def loss_numeric(x, c):
    """Net phonon power per electron, summed over phonon modes."""
    kTe = x * kT
    qmax = 7 * np.sqrt(8 * m * kTe) / hbar + 2 * m * c / hbar
    q, w = nodes(0, qmax, 200)
    u = hbar * c * q / kT
    net = np.expm1(u * (1 - 1 / x)) / np.expm1(u)
    shell = (np.sqrt(m / (2 * pi * kTe)) / (hbar * q)
             * np.exp(-m * (c - hbar * q / (2 * m))**2 / (2 * kTe)))
    coupling = pi * Xi**2 * q / (rho * c)
    return np.sum(w * q**2 / (2 * pi**2) * hbar * c * q * coupling * net * shell)


def x_numeric(F, c, extra_loss=lambda x: 0.0):
    scale = e * mu0_formula(c) * F**2

    def balance(x):
        gain = e * mobility_numeric(x, c) * F**2
        return (gain - loss_numeric(x, c) - extra_loss(x)) / scale
    return brentq(balance, 1 + 1e-7, 1000)


# Closed formulas against the integrals where phonon energies are far below kT.
c_soft = cs / 100
k_test = np.sqrt(2 * m * kT) / hbar * np.array([0.5, 1.0, 2.0])
rate_error = np.max(np.abs(momentum_rate(k_test, c_soft) * path_formula(c_soft)
                           / (hbar * k_test / m) - 1))
assert rate_error < 2e-3
for x in (1.3, 3.0, 10.0):
    assert abs(loss_numeric(x, c_soft) / loss_formula(x, c_soft) - 1) < 2e-3
    assert abs(mobility_numeric(x, c_soft) * np.sqrt(x)
               / mu0_formula(c_soft) - 1) < 2e-3


def soft_solution(y):
    F = y * c_soft / mu0_formula(c_soft)
    x = x_numeric(F, c_soft)
    return x, mobility_numeric(x, c_soft) * F


temperature_error = 0.0
for y in (0.5, 2.0, 10.0, 100.0):
    temperature_error = max(temperature_error,
                            abs(soft_solution(y)[0] / x_formula(y) - 1))
assert temperature_error < 3e-3
for y in (1.0, 3.0, 10.0):
    slope = np.log(soft_solution(1.05 * y)[1]
                   / soft_solution(y / 1.05)[1]) / (2 * np.log(1.05))
    x = x_formula(y)
    assert abs(slope - x / (2 * x - 1)) < 3e-3
v100, v200 = soft_solution(100.0)[1], soft_solution(200.0)[1]
high_slope = np.log(v200 / v100) / np.log(2)
assert abs(high_slope - 0.5) < 0.01
prefactor = (32 / (3 * pi))**0.25
assert abs(v200 / (c_soft * np.sqrt(200.0)) / prefactor - 1) < 0.01


# Drift from explicit accelerated flights; units: path = 1, sqrt(2kTe/m) = 1.
def flight_drift(acc):
    v0, wv = nodes(0, 5, 80)
    cosine, wc = nodes(-1, 1, 20)
    tau = np.linspace(0, 20, 601)
    v0, cosine = v0[:, None, None], cosine[None, :, None]
    time = tau / v0
    vz = v0 * cosine + acc * time
    speed = np.sqrt(vz**2 + v0**2 * (1 - cosine**2))
    step = np.diff(time, axis=2) * (speed[:, :, 1:] + speed[:, :, :-1]) / 2
    path = np.concatenate([np.zeros(step.shape[:2] + (1,)),
                           np.cumsum(step, axis=2)], axis=2)
    survive = np.exp(-path)
    wt = np.full(tau.size, tau[1])
    wt[[0, -1]] /= 2
    weight = (wv * v0[:, 0, 0]**2 * np.exp(-v0[:, 0, 0]**2))[:, None] * wc
    return (np.sum(weight * ((vz * survive) @ wt))
            / np.sum(weight * (survive @ wt)))


acc = 0.01
drift_ratio = flight_drift(acc) / (4 * acc / (3 * np.sqrt(pi)))
assert abs(drift_ratio - 1) < 0.01


# ---------- distribution without electron-electron collisions ----------
def free_distribution(y):
    """Mean energy/kT and v/(mu0 F) for f = (1+u/s)^s exp(-u)."""
    s = 3 * pi / 16 * y**2
    w, wt = nodes(0, np.sqrt(12 * np.sqrt(s) + 60), 400)
    u = w**2
    f = np.exp(s * np.log1p(u / s) - u) * 2 * w * wt
    norm = np.sum(np.sqrt(u) * f)
    return np.sum(u**1.5 * f) / norm, np.sqrt(pi) / 2 * np.sum(f) / norm


def master_equation(y, beta=0.05, n=2000, d=0.0125):
    """Steady state of discrete phonon jumps plus field diffusion in energy.
    beta = cs sqrt(m/kT); energies in units of kT."""
    eps = (np.arange(n) + 0.5) * d
    umax = 2 * np.sqrt(2 * eps) * beta + 2 * beta**2
    M = np.zeros((n, n))
    for j in range(1, int(umax[-1] / d) + 2):
        u, i = j * d, np.arange(n - j)
        S = u**2 * d * np.clip((umax[:n - j] - u + d / 2) / d, 0, 1)
        N = 1 / np.expm1(u)
        M[i, i] -= S * N
        M[i + j, i] += S * N
        M[i + j, i + j] -= S * (N + 1)
        M[i, i + j] += S * (N + 1)
    force = 6 * np.sqrt(pi) * beta**3 * y
    i = np.arange(n - 1)
    D = force**2 * (i + 1) * d / (12 * beta**2) / d**2
    M[i, i] -= D
    M[i, i + 1] += D
    M[i + 1, i + 1] -= D
    M[i + 1, i] += D
    M[0] = 0
    M[0, 0] = 1
    rhs = np.zeros(n)
    rhs[0] = 1
    f = np.linalg.solve(M, rhs)
    norm = np.sum(np.sqrt(eps) * f)
    return np.sum(eps**1.5 * f) / norm, np.sqrt(pi) / 2 * np.sum(f) / norm


master = master_equation(3.0)
analytic = free_distribution(3.0)
assert abs(master[0] / analytic[0] - 1) < 0.02
assert abs(master[1] / analytic[1] - 1) < 0.02
free_prefactor = (pi / (2**1.25 * gamma(0.75))) * (16 / (3 * pi))**0.25
assert abs(free_distribution(1000.0)[1] * np.sqrt(1000.0)
           / free_prefactor - 1) < 0.01

# ---------- ellipsoidal valley: average over the true energy surface ----------
mass_l, mass_t = 5.0, 1.0
cosine, wc = nodes(-1, 1, 200)
k2 = 1 / ((1 - cosine**2) / mass_t + cosine**2 / mass_l)
surface = wc * k2**1.5
mean_k2 = np.sum(surface * k2) / np.sum(surface)
mean_v2 = np.sum(surface * k2 * ((1 - cosine**2) / mass_t**2
                                + cosine**2 / mass_l**2)) / np.sum(surface)
mass_factor = 1 / (mean_k2 * mean_v2)
conductivity_mass = 3 / (1 / mass_l + 2 / mass_t)
arithmetic_mass = (mass_l + 2 * mass_t) / 3
assert abs(mass_factor / (conductivity_mass / arithmetic_mass) - 1) < 1e-6

# ---------- neglected effects ----------
E_opt = 0.040 * e
D_opt = 5e8 * 100 * e
gap = 0.7 * e
eps_r = 16.0
density = 1e19          # free electrons, ionized donors and neutral donors each


def optical_loss(x, kT=kT):
    """Emission minus absorption of non-polar optical phonons, per electron,
    for a Maxwellian that extends to the optical phonon energy."""
    kTe = x * kT
    w = E_opt / kTe
    N = 1 / np.expm1(E_opt / kT)
    z, wt = nodes(0, 6, 100)
    t = z**2
    pref = 2 / np.sqrt(pi) * 2 * z * wt
    emit = np.sum(pref * np.sqrt(t + w) * np.exp(-t - w) * np.sqrt(t))
    absorb = np.sum(pref * np.sqrt(t) * np.exp(-t) * np.sqrt(t + w))
    rate = (D_opt**2 * m**1.5 * np.sqrt(kTe)
            / (np.sqrt(2) * pi * hbar**2 * rho * E_opt))
    return E_opt * rate * ((N + 1) * emit - N * absorb)


assert abs(optical_loss(1.0)) < 1e-8 * optical_loss(2.0)

l0, mu0 = path_formula(cs), mu0_formula(cs)
y = mu0 * F_example / cs
x = x_formula(y)
Te, kTe = x * T, x * kT
v = mu0 * F_example / np.sqrt(x)
power = e * v * F_example
assert abs(power / loss_formula(x, cs) - 1) < 1e-9
x_bose = x_numeric(F_example, cs)
v_bose = mobility_numeric(x_bose, cs) * F_example
x_both = x_numeric(F_example, cs, optical_loss)
free_energy, free_v = free_distribution(y)
x_cross = brentq(lambda z: optical_loss(z) / loss_formula(z, cs) - 1, 1.5, 8)
F_cross = cs / mu0 * np.sqrt(32 / (3 * pi) * x_cross * (x_cross - 1))

coul = e**2 / (4 * pi * const.epsilon_0 * eps_r)
debye = np.sqrt(kTe / (4 * pi * coul * density))
log_c = np.log(2 * np.sqrt(3 * m * kTe) / hbar * debye)
coulomb_rate = (4 * np.sqrt(2 * pi) * density * coul**2 * log_c
                / (3 * np.sqrt(m) * kTe**1.5))
momentum_relax = e / (m * mu0 / np.sqrt(x))
energy_relax = power / (1.5 * (kTe - kT))
bohr = hbar**2 / (m * coul)
binding = coul / (2 * bohr)
mean_speed = np.sqrt(8 * kTe / (pi * m))
b = binding / kTe
donor_power = (density * pi * bohr**2 * mean_speed * (1 + b)
               * np.exp(-b) * binding)
tunnel = pi * np.sqrt(m) * gap**1.5 / (2 * np.sqrt(2) * hbar * e * F_example)
Nc = 2 * (m * kT / (2 * pi * hbar**2))**1.5
x_aniso = x_formula(y * np.sqrt(mass_factor))

print(f"Inputs: T = {T:.0f} K, m = {m_ratio} m_e, F = {F_example/100:.1f} V/cm")
print(f"Inputs: cs = {cs*100:.1e} cm/s, density = {rho/1000:.1f} g/cm^3")
print(f"Input: deformation potential = {Xi/e:.1f} eV")
print(f"Mean free path l = {l0*1e9:.0f} nm")
print(f"Low-field mobility mu0 = {mu0*1e4:.4g} cm^2/Vs")
print(f"Field where mu0 F = cs: {cs/mu0/100:.3f} V/cm")
print(f"mu0 F/cs = {y:.3f}; Te/T = {x:.3f}; Te = {Te:.2f} K")
print(f"kT = {kT/e*1e3:.3f} meV; kTe = {kTe/e*1e3:.3f} meV")
print(f"Drift velocity = {v*100:.4g} cm/s; ohmic value = {mu0*F_example*100:.4g} cm/s")
print(f"Hot mobility = {mu0/np.sqrt(x)*1e4:.4g} cm^2/Vs")
print(f"Power per electron = {power/e:.4g} eV/s")
print(f"Drift / mean thermal speed = {v/mean_speed:.4f}")
print("Table: F (V/cm), Te (K), v (cm/s), local exponent, optical/acoustic loss (Maxwellian tail assumed)")
for F in (100.0, 200.0, 400.0, 800.0):
    xx = x_formula(mu0 * F / cs)
    print(f"  {F/100:.0f}  {xx*T:.2f}  {mu0*F/np.sqrt(xx)*100:.4g}  "
          f"{xx/(2*xx-1):.3f}  {optical_loss(xx)/loss_formula(xx, cs):.2e}")
print(f"High-field prefactor of sqrt(mu0 cs F), Maxwellian: {prefactor:.4f}")
print(f"Same prefactor without electron-electron collisions: {free_prefactor:.4f}")
print(f"Test: largest relative error of Te/T formula = {temperature_error:.1e}")
print(f"Test: exponent between mu0 F/cs = 100 and 200: {high_slope:.4f}")
print(f"Test: flight drift / formula = {drift_ratio:.4f}")
print(f"Test: master equation, mean energy/kT = {master[0]:.4f}, v/(mu0 F) = {master[1]:.4f}")
print(f"Test: analytic f, mean energy/kT = {analytic[0]:.4f}, v/(mu0 F) = {analytic[1]:.4f}")
print("Neglected effects at the example field:")
print(f"Typical phonon energy cs sqrt(8 m kTe) / kT = {cs*np.sqrt(8*m*kTe)/kT:.3f}")
print(f"Bose phonons, inelastic: Te = {x_bose*T:.2f} K, v = {v_bose*100:.4g} cm/s")
print(f"Optical phonon input: {E_opt/e*1e3:.0f} meV, coupling {D_opt/e/100:.1e} eV/cm")
print(f"Bose plus optical phonons (Maxwellian tail assumed): Te = {x_both*T:.2f} K")
print(f"If the tail stayed Maxwellian, optical loss would equal acoustic loss at F = {F_cross/100:.2f} V/cm, Te = {x_cross*T:.1f} K")
print(f"No e-e collisions: 2<E>/3k = {free_energy*2/3*T:.2f} K, v = {free_v*mu0*F_example*100:.4g} cm/s")
print(f"Density input (electrons, ions, neutral donors each) = {density*1e-6:.0e} cm^-3")
print(f"Permittivity input = {eps_r:.0f}; Coulomb logarithm = {log_c:.2f}")
print(f"Coulomb collision rate (e-e or impurity, rough) = {coulomb_rate:.2e} 1/s")
print(f"Acoustic momentum rate e/(m mu) = {momentum_relax:.2e} 1/s")
print(f"Acoustic energy relaxation rate = {energy_relax:.2e} 1/s")
print(f"Donor binding = {binding/e*1e3:.2f} meV; donor ionization/acoustic loss (high estimate) = {donor_power/power:.3f}")
print(f"Gap input = {gap/e:.1f} eV; gap/kTe = {gap/kTe:.0f}; tunnelling exponent = {tunnel:.2e}")
print(f"Degeneracy: density / effective density of states = {density/Nc:.2e}")
print(f"Mass ratio {mass_l/mass_t:.0f}: heating factor = {mass_factor:.4f}, Te = {x_aniso*T:.2f} K at same mu0")
for T_use in (77.0, 300.0):
    ratio = optical_loss(2.0, kB * T_use) / loss_formula(2.0, cs, kB * T_use)
    print(f"Lattice at {T_use:.0f} K, Te/T = 2: optical/acoustic loss = {ratio:.3g}")
print("verified")
```

It prints:

```
Inputs: T = 20 K, m = 0.2 m_e, F = 4.0 V/cm
Inputs: cs = 5.0e+05 cm/s, density = 5.0 g/cm^3
Input: deformation potential = 9.0 eV
Mean free path l = 2549 nm
Low-field mobility mu0 = 3.062e+05 cm^2/Vs
Field where mu0 F = cs: 1.633 V/cm
mu0 F/cs = 2.450; Te/T = 1.920; Te = 38.41 K
kT = 1.723 meV; kTe = 3.310 meV
Drift velocity = 8.839e+05 cm/s; ohmic value = 1.225e+06 cm/s
Hot mobility = 2.21e+05 cm^2/Vs
Power per electron = 3.536e+06 eV/s
Drift / mean thermal speed = 0.1027
Table: F (V/cm), Te (K), v (cm/s), local exponent, optical/acoustic loss (Maxwellian tail assumed)
  1  22.01  2.919e+05  0.916  2.18e-05
  2  26.64  5.307e+05  0.801  2.67e-04
  4  38.41  8.839e+05  0.676  1.71e-02
  8  64.11  1.368e+06  0.592  7.25e-01
High-field prefactor of sqrt(mu0 cs F), Maxwellian: 1.3574
Same prefactor without electron-electron collisions: 1.2304
Test: largest relative error of Te/T formula = 3.6e-05
Test: exponent between mu0 F/cs = 100 and 200: 0.5032
Test: flight drift / formula = 0.9992
Test: master equation, mean energy/kT = 3.3568, v/(mu0 F) = 0.6171
Test: analytic f, mean energy/kT = 3.3545, v/(mu0 F) = 0.6173
Neglected effects at the example field:
Typical phonon energy cs sqrt(8 m kTe) / kT = 0.503
Bose phonons, inelastic: Te = 38.83 K, v = 8.906e+05 cm/s
Optical phonon input: 40 meV, coupling 5.0e+08 eV/cm
Bose plus optical phonons (Maxwellian tail assumed): Te = 38.60 K
If the tail stayed Maxwellian, optical loss would equal acoustic loss at F = 8.63 V/cm, Te = 68.2 K
No e-e collisions: 2<E>/3k = 39.12 K, v = 8.126e+05 cm/s
Density input (electrons, ions, neutral donors each) = 1e+13 cm^-3
Permittivity input = 16; Coulomb logarithm = 5.16
Coulomb collision rate (e-e or impurity, rough) = 6.88e+09 1/s
Acoustic momentum rate e/(m mu) = 3.98e+10 1/s
Acoustic energy relaxation rate = 1.49e+09 1/s
Donor binding = 10.63 meV; donor ionization/acoustic loss (high estimate) = 0.025
Gap input = 0.7 eV; gap/kTe = 211; tunnelling exponent = 2.63e+06
Degeneracy: density / effective density of states = 2.59e-04
Mass ratio 5: heating factor = 0.5844, Te = 32.65 K at same mu0
Lattice at 77 K, Te/T = 2: optical/acoustic loss = 19.4
Lattice at 300 K, Te/T = 2: optical/acoustic loss = 23.2
verified
```
